# Why Chromium Lowers the Aluminium Needed for External Alumina in Fe-Cr-Al: verification in Python

```python
# Chromium's third-element effect in Fe-Cr-Al oxidation.
# Result under test: the critical metal fraction for an external oxide is
#   N_crit = c F(u),  F(u) = sqrt(pi) u exp(u^2) erfc(u),
#   u = gamma sqrt(D_O/D_M),
#   N_O = nu c sqrt(pi) gamma exp(gamma^2) [erf(gamma) - erf(sigma)].
# N_O: dissolved oxygen fraction at the alloy surface; nu: O per metal atom;
# c: critical moles of oxide (per metal atom) per mole of alloy;
# gamma = front depth/(2 sqrt(D_O t)); sigma = recession/(2 sqrt(D_O t)).
# Scale thickness X^2 = 2 k t; metal recession s^2 = 2 k_m t.
# Lengths in cm, times in s, molar volumes in cm^3/mol.
import numpy as np
from scipy.constants import R, zero_Celsius
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfc, erfcx

NU = 1.5


def supply(u):
    return np.sqrt(np.pi) * u * erfcx(u)


def front_gamma(n_ox, c, sigma):
    def balance(g):
        return (NU * c * np.sqrt(np.pi) * g * np.exp(g * g)
                * (erf(g) - erf(sigma)) - n_ox)
    return brentq(balance, sigma, sigma + 1.0, xtol=1e-15)


def critical(n_ox, d_ox, d_metal, c, k_m=0.0):
    gamma = front_gamma(n_ox, c, np.sqrt(k_m / (2 * d_ox)))
    return c * supply(gamma * np.sqrt(d_ox / d_metal))


def precipitate(n_ox, d_ox, d_metal, n_metal):
    # oxide per mole of alloy for a given metal content, fixed surface
    return brentq(lambda c: critical(n_ox, d_ox, d_metal, c) - n_metal,
                  n_metal, 1e3, xtol=1e-12)


def oxygen_ratio(g_new, g_ref, activity):
    # g_new and g_ref: oxide energies per mole O2, divided by RT
    return np.exp((g_new - g_ref) / 2) * activity ** (-2 / 3)


def interface_fraction(n_bulk, u):
    return (n_bulk - supply(u)) / (1 - supply(u))


def simulate(n_ox, n_metal, d_metal, sigma):
    # unit cell size and D_O = 1; instant reaction, insoluble oxide
    dt, t_end, cells = 0.4, 40000.0, 500
    ox = np.zeros(cells)
    metal = np.full(cells, n_metal)
    oxide = np.zeros(cells)
    ox[0], metal[0] = n_ox, 0.0
    for step in range(int(t_end / dt)):
        surface = int(2 * sigma * np.sqrt((step + 1) * dt) + 0.5)
        ox[1:-1] += dt * (ox[2:] - 2 * ox[1:-1] + ox[:-2])
        metal[1:-1] += dt * d_metal * (metal[2:] - 2 * metal[1:-1]
                                       + metal[:-2])
        ox[:surface + 1] = n_ox
        metal[:surface + 1] = 0.0
        reacted = np.minimum(ox / NU, metal)
        ox -= NU * reacted
        metal -= reacted
        oxide += reacted
    last = np.flatnonzero(ox > 0)[-1]
    weight = NU * d_metal * metal[last + 1]
    depth = last + ox[last] / (ox[last] + weight)
    window = oxide[int(0.6 * depth):int(0.9 * depth)]
    return depth, window.mean()


# --- Tests of the general relations ---
for u in (0.05, 0.4, 2.0):
    integral = quad(lambda z: np.exp(-z - z * z / (4 * u * u)),
                    0, np.inf)[0]
    assert abs(integral / supply(u) - 1) < 1e-7
    c_test = 0.2
    bulk = c_test * supply(u)
    tail = quad(lambda x: erfc(x) / erfc(u), u, u + 8)[0]
    assert abs(bulk * tail / ((c_test - bulk) * u) - 1) < 1e-6
u, bulk = 0.05, 0.2
deficit = (bulk - interface_fraction(bulk, u)) * quad(
    lambda x: erfc(x) / erfc(u), u, u + 8)[0]
assert abs(deficit / (u * (1 - bulk)) - 1) < 1e-6

# Oxygen in equilibrium with Cr oxide, by minimizing a Gibbs energy/RT
g_test, n_ref, total_ox = -6.0, 1e-3, 5e-3


def gibbs(log_ox):
    free = np.exp(log_ox)
    made = (total_ox - free) / NU
    cr, fe = 0.2 - made, 0.8
    metal = cr + fe
    return (cr * np.log(cr / metal) + fe * np.log(fe / metal)
            + free * (np.log(free / (metal * n_ref)) - 1)
            + made * 0.75 * g_test)


best = minimize_scalar(gibbs, bounds=(np.log(1e-6), np.log(4.9e-3)),
                       method="bounded", options={"xatol": 1e-9})
free_ox = np.exp(best.x)
left_cr = 0.2 - (total_ox - free_ox) / NU
found = free_ox / (left_cr + 0.8) / n_ref
expected = oxygen_ratio(g_test, 0.0, left_cr / (left_cr + 0.8))
assert abs(found / expected - 1) < 2e-3  # dilute-solution terms

# Reaction-diffusion runs; tolerance covers half a cell in the narrow gap
c_sim, d_sim, gamma_sim = 0.2, 0.1, 0.2
metal_sim = c_sim * supply(gamma_sim / np.sqrt(d_sim))
sim_rows = []
for sigma in (0.0, 0.1):
    ox_sim = (NU * c_sim * np.sqrt(np.pi) * gamma_sim
              * np.exp(gamma_sim**2) * (erf(gamma_sim) - erf(sigma)))
    depth, oxide = simulate(ox_sim, metal_sim, d_sim, sigma)
    sim_rows.append((sigma, depth / 400, oxide))
    assert abs(depth / (2 * gamma_sim * 200) - 1) < 0.04
    assert abs(oxide / c_sim - 1) < 0.04
    if sigma == 0.0:
        ox_fixed = ox_sim
_, oxide_low = simulate(ox_fixed / 4, metal_sim, d_sim, 0.0)
oxide_low_formula = precipitate(ox_fixed / 4, 1.0, d_sim, metal_sim)
assert oxide_low > 1.5 * sim_rows[0][2]
assert abs(oxide_low / oxide_low_formula - 1) < 0.08  # shorter zone

# --- Worked example: rough typical values, ferritic alloy ---
temp = 1000 + zero_Celsius
d_ox, d_al, d_cr = 3e-6, 1e-9, 5e-10
n_fe, x_cr, g_star = 1e-5, 0.20, 0.30
v_m, v_al, v_cr, v_fe = 7.1, 12.8, 14.5, 12.0
g_fe, g_cr, g_al = (1e3 * e / (R * temp) for e in (-360, -530, -850))
k_fe, k_cr, k_al = 1e-7, 1e-12, 1e-14
c_al, c_cr = g_star * v_m / v_al, g_star * v_m / v_cr
km_fe, km_cr, km_al = (k * (v_m / v) ** 2 for k, v in
                       ((k_fe, v_fe), (k_cr, v_cr), (k_al, v_al)))
p_fe, p_cr = np.exp(g_fe), np.exp(g_cr) * x_cr ** (-4 / 3)
ratio = oxygen_ratio(g_cr, g_fe, x_cr)
n_cr = n_fe * ratio
flux_fe, flux_cr = (d_ox * n / (v_m * 1e-4) for n in (n_fe, n_cr))

fe_still = critical(n_fe, d_ox, d_al, c_al)
cr_still = critical(n_cr, d_ox, d_al, c_al)
fe_fast = critical(n_fe, d_ox, d_al, c_al, km_fe)
cr_slow = critical(n_cr, d_ox, d_al, c_al, km_cr)
high_slow = critical(n_fe, d_ox, d_al, c_al, km_cr)
low_fast = critical(n_cr, d_ox, d_al, c_al, km_fe)
wagner_fe, wagner_cr = (np.sqrt(np.pi * c_al * n * d_ox / (2 * NU * d_al))
                        for n in (n_fe, n_cr))
floor = c_al * supply(np.sqrt(km_cr / (2 * d_al)))
maintain = supply(np.sqrt(km_al / (2 * d_al)))
need_cr_still = critical(n_fe, d_ox, d_cr, c_cr)
need_cr_fast = critical(n_fe, d_ox, d_cr, c_cr, km_fe)
x_al = 0.02
g_without = precipitate(n_fe, d_ox, d_al, x_al) * v_al / v_m
g_with = precipitate(n_cr, d_ox, d_al, x_al) * v_al / v_m

assert need_cr_fast < x_cr
assert g_without < g_star < g_with
assert cr_slow < high_slow < fe_fast and low_fast > 0.9 * c_al
assert abs(cr_still / wagner_cr - 1) < 0.02
assert abs(critical(n_cr * 1e-6, d_ox, d_al, c_al, km_cr) / floor - 1) < 1e-3
slope = np.log(critical(1.01 * n_cr, d_ox, d_al, c_al) / cr_still) \
    / np.log(1.01)
assert abs(slope - 0.5) < 0.01
for n, km, full in ((n_fe, 0, fe_still), (n_fe, km_fe, fe_fast),
                    (n_cr, km_cr, cr_slow)):
    sig = np.sqrt(km / (2 * d_ox))
    gam = (sig + np.sqrt(sig**2 + 2 * n / (NU * c_al))) / 2
    assert abs(c_al * supply(gam * np.sqrt(d_ox / d_al)) / full - 1) < 0.01

# Sizes of neglected effects
x_i = interface_fraction(x_cr, np.sqrt(km_cr / (2 * d_cr)))
depletion_factor = (x_i / x_cr) ** (-2 / 3)
gamma_activity = 0.05
front_ratio = oxygen_ratio(g_al, g_cr, gamma_activity * cr_slow) \
    / x_cr ** (-2 / 3)
residual = front_ratio ** 0.6
blocking = (1 - g_star) / (1 + g_star / 2)
blocked = critical(n_cr, d_ox * blocking, d_al, c_al, km_cr)
more_ox = critical(10 * n_cr, d_ox, d_al, c_al, km_cr)
slow_al = critical(n_cr, d_ox, d_al / 3, c_al, km_cr)
g_low, g_high = (critical(n_cr, d_ox, d_al, g * v_m / v_al, km_cr)
                 for g in (0.2, 0.4))
assert residual < 0.02 and depletion_factor < 1.2


def weight_percent(al, cr):
    return 100 * al * 26.98 / (al * 26.98 + cr * 52.00
                               + (1 - al - cr) * 55.85)


print(f"Temperature: {temp:.2f} K")
print(f"D_O, D_Al, D_Cr: {d_ox:.1e}, {d_al:.1e}, {d_cr:.1e} cm2/s")
print(f"Molar volumes alloy, AlO1.5, CrO1.5, FeO: {v_m}, {v_al}, "
      f"{v_cr}, {v_fe} cm3/mol")
print("Oxide energies Fe, Cr, Al: "
      + ", ".join(f"{g * R * temp / 1e3:.0f}" for g in (g_fe, g_cr, g_al))
      + " kJ/mol O2")
print(f"Scale constants k FeO, Cr2O3, Al2O3: {k_fe:.1e}, {k_cr:.1e}, "
      f"{k_al:.1e} cm2/s")
print(f"Recession constants k_m, same order: {km_fe:.3e}, {km_cr:.3e}, "
      f"{km_al:.3e} cm2/s")
print(f"Chromium content: {100*x_cr:.1f} at%; g*: {g_star:.2f}")
print(f"Critical oxide number c for Al, Cr: {c_al:.4f}, {c_cr:.4f}")
print(f"Oxygen pressure at Fe/FeO: {p_fe:.3e} bar")
print(f"Oxygen pressure at alloy/Cr2O3: {p_cr:.3e} bar")
print(f"Surface oxygen fraction at FeO: {n_fe:.3e}")
print(f"Surface oxygen fraction at Cr2O3: {n_cr:.3e}")
print(f"Oxygen reduction factor: {1/ratio:.1f}")
print(f"Oxygen flux over 1 um, FeO: {flux_fe:.3e} mol/cm2/s")
print(f"Oxygen flux over 1 um, Cr2O3: {flux_cr:.3e} mol/cm2/s")
print(f"Critical Al, FeO oxygen, no recession: {100*fe_still:.3f} at%")
print(f"Critical Al, Cr2O3 oxygen, no recession: {100*cr_still:.3f} at%")
print(f"Ratio of these two critical Al contents: {fe_still/cr_still:.2f}")
print(f"Square root of oxygen reduction: {ratio**-0.5:.2f}")
print(f"Wagner limit, FeO and Cr2O3 oxygen: {100*wagner_fe:.3f}, "
      f"{100*wagner_cr:.3f} at%")
print(f"Critical Al, FeO oxygen, FeO recession: {100*fe_fast:.3f} at%"
      f" = {weight_percent(fe_fast, 0):.2f} wt%")
print(f"Critical Al, Cr2O3 oxygen, Cr2O3 recession: {100*cr_slow:.3f} at%"
      f" = {weight_percent(cr_slow, x_cr):.3f} wt%")
print(f"Critical Al, FeO oxygen, Cr2O3 recession: {100*high_slow:.3f} at%")
print(f"Critical Al, Cr2O3 oxygen, FeO recession: {100*low_fast:.3f} at%")
print(f"Zero-oxygen floor with Cr2O3 recession: {100*floor:.3f} at%")
print(f"Al needed to maintain alumina growth: {100*maintain:.3f} at%")
print(f"Critical Cr under FeO, no recession: {100*need_cr_still:.2f} at%")
print(f"Critical Cr under FeO, with recession: {100*need_cr_fast:.2f} at%")
print(f"Example Al content, no recession: {100*x_al:.1f} at%")
print(f"Its oxide volume fraction with FeO oxygen: {g_without:.4f}")
print(f"Its formal oxide fraction with Cr2O3 oxygen: {g_with:.2f}")
print(f"Interface Cr during chromia growth: {100*x_i:.2f} at%")
print(f"Surface oxygen increase from Cr depletion: {depletion_factor:.3f}")
print(f"Assumed Al activity coefficient: {gamma_activity:.2f}")
print(f"Residual reactant scale at alumina front: {residual:.2e} of bulk")
print(f"Oxygen diffusivity factor from blocking: {blocking:.3f}")
print(f"Critical Al with blocked oxygen paths: {100*blocked:.3f} at%")
print(f"Critical Al with tenfold surface oxygen: {100*more_ox:.3f} at%")
print(f"Critical Al with one third of D_Al: {100*slow_al:.3f} at%")
print(f"Critical Al for g* = 0.2 and 0.4: {100*g_low:.3f}, "
      f"{100*g_high:.3f} at%")
print(f"Simulation inputs: c {c_sim:.3f}, gamma {gamma_sim:.3f}, "
      f"D_M/D_O {d_sim:.2f}, metal {metal_sim:.4f}")
for sigma, gamma_found, oxide in sim_rows:
    print(f"Simulation sigma {sigma:.1f}: gamma {gamma_found:.4f}, "
          f"oxide number {oxide:.4f}")
print(f"Quarter-oxygen oxide number, simulation: {oxide_low:.4f}")
print(f"Quarter-oxygen oxide number, formula: {oxide_low_formula:.4f}")
print("checks complete")
```

Output:

```
Temperature: 1273.15 K
D_O, D_Al, D_Cr: 3.0e-06, 1.0e-09, 5.0e-10 cm2/s
Molar volumes alloy, AlO1.5, CrO1.5, FeO: 7.1, 12.8, 14.5, 12.0 cm3/mol
Oxide energies Fe, Cr, Al: -360, -530, -850 kJ/mol O2
Scale constants k FeO, Cr2O3, Al2O3: 1.0e-07, 1.0e-12, 1.0e-14 cm2/s
Recession constants k_m, same order: 3.501e-08, 2.398e-13, 3.077e-15 cm2/s
Chromium content: 20.0 at%; g*: 0.30
Critical oxide number c for Al, Cr: 0.1664, 0.1469
Oxygen pressure at Fe/FeO: 1.699e-15 bar
Oxygen pressure at alloy/Cr2O3: 1.540e-21 bar
Surface oxygen fraction at FeO: 1.000e-05
Surface oxygen fraction at Cr2O3: 9.521e-09
Oxygen reduction factor: 1050.3
Oxygen flux over 1 um, FeO: 4.225e-08 mol/cm2/s
Oxygen flux over 1 um, Cr2O3: 4.023e-11 mol/cm2/s
Critical Al, FeO oxygen, no recession: 5.596 at%
Critical Al, Cr2O3 oxygen, no recession: 0.221 at%
Ratio of these two critical Al contents: 25.30
Square root of oxygen reduction: 32.41
Wagner limit, FeO and Cr2O3 oxygen: 7.230, 0.223 at%
Critical Al, FeO oxygen, FeO recession: 16.204 at% = 8.54 wt%
Critical Al, Cr2O3 oxygen, Cr2O3 recession: 0.430 at% = 0.211 wt%
Critical Al, FeO oxygen, Cr2O3 recession: 5.692 at%
Critical Al, Cr2O3 oxygen, FeO recession: 16.201 at%
Zero-oxygen floor with Cr2O3 recession: 0.319 at%
Al needed to maintain alumina growth: 0.220 at%
Critical Cr under FeO, no recession: 6.62 at%
Critical Cr under FeO, with recession: 14.49 at%
Example Al content, no recession: 2.0 at%
Its oxide volume fraction with FeO oxygen: 0.0638
Its formal oxide fraction with Cr2O3 oxygen: 24.16
Interface Cr during chromia growth: 17.78 at%
Surface oxygen increase from Cr depletion: 1.081
Assumed Al activity coefficient: 0.05
Residual reactant scale at alumina front: 1.77e-03 of bulk
Oxygen diffusivity factor from blocking: 0.609
Critical Al with blocked oxygen paths: 0.393 at%
Critical Al with tenfold surface oxygen: 0.856 at%
Critical Al with one third of D_Al: 0.735 at%
Critical Al for g* = 0.2 and 0.4: 0.313, 0.542 at%
Simulation inputs: c 0.200, gamma 0.200, D_M/D_O 0.10, metal 0.1241
Simulation sigma 0.0: gamma 0.2000, oxide number 0.2000
Simulation sigma 0.1: gamma 0.2001, oxide number 0.2001
Quarter-oxygen oxide number, simulation: 0.3881
Quarter-oxygen oxide number, formula: 0.3881
checks complete
```
